# Why exact zero magnetization persists in the microscopic three-temperature model: a numerical check

```python
"""Zero magnetization in the microscopic three-temperature model.

Result under test: dm/dt = R (Tp/Tc) (m+b) [1 - m coth((m+b) Tc/Te)].
At b=0, m=0 is a fixed point for every temperature history; small m changes
at rate lam = R (Tp/Tc) (1-Te/Tc), positive (unstable) only for Te < Tc.
m: magnetization / saturation value; Te, Tp: electron, phonon temperature (K);
Tc: Curie temperature (K); R: rate (1/ps); b = moment*field/(k*Tc).
Times are in ps. Cobalt parameters are rough typical values, and the remnant m
after the pulse depends steeply on them.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import expm_multiply
from scipy.special import expit
from scipy.stats import norm

kB = const.k
muB = const.physical_constants["Bohr magneton"][0]
Tc, R = 1390.0, 25.0
T0 = 300.0                 # ambient temperature, K
gamma = 670.0              # electron heat capacity / Te, J/(m^3 K^2)
Cp = 3.8e6                 # phonon heat capacity, J/(m^3 K)
g_ep = 4.0e18              # electron-phonon coupling, W/(m^3 K)
atoms = 9.0e28             # atoms per m^3
moment = 1.7               # Bohr magnetons per atom
thick_nm, width_nm = 10.0, 20.0
fluence = 6.0              # absorbed, mJ/cm^2
fwhm, tau_cool = 0.1, 50.0
T_melt = 1770.0
phonon_K = 300.0           # typical phonon energy / k
absorbed = fluence * 10.0 / (thick_nm * 1e-9)  # J/m^3
sigma = fwhm / (2 * math.sqrt(2 * math.log(2)))


def x_coth(x):
    return 1.0 if abs(x) < 1e-8 else x / math.tanh(x)


def dm_dt(m, Te, Tp, b=0.0):
    theta = Te / Tc
    return R * Tp / Tc * (m + b - m * theta * x_coth((m + b) / theta))


def growth(Te, Tp):
    return R * Tp / Tc * (1 - Te / Tc)


def m_equilibrium(T):
    return brentq(lambda m: m - math.tanh(m * Tc / T), 1e-3, 1.0)


def field_b(B):
    return moment * muB * B / (kB * Tc)


# ---- Rate law from golden-rule flips, electron integral by quadrature ----
def electron_integral(y, Te):
    span = 40 * Te + abs(y)
    E = np.linspace(-span, span, 6001)
    return trapezoid(expit(-E / Te) * expit((E + y) / Te), E)


def golden_dm_dt(m, Te, Tp, phonon, b=0.0):
    split = 2 * Tc * (m + b)
    n = 1 / math.expm1(phonon / Tp)
    W = R * phonon / (4 * Tc**2)
    to_up = W * ((n + 1) * electron_integral(split - phonon, Te)
                 + n * electron_integral(split + phonon, Te))
    to_down = W * ((n + 1) * electron_integral(-split - phonon, Te)
                   + n * electron_integral(-split + phonon, Te))
    return (1 - m) * to_up - (1 + m) * to_down


for m, Te, Tp, b in [(0.5, 1000, 600, 0), (0.3, 1500, 900, 0),
                     (0.8, 700, 1100, 0), (0.0, 1200, 1000, 0.01),
                     (0.2, 1100, 1300, 0.05)]:
    assert math.isclose(golden_dm_dt(m, Te, Tp, 5.0, b),
                        dm_dt(m, Te, Tp, b), rel_tol=2e-3)
for Te, Tp in [(1200, 1000), (1600, 1300)]:
    slope = golden_dm_dt(1e-3, Te, Tp, 5.0) / 1e-3
    assert math.isclose(slope, growth(Te, Tp), rel_tol=2e-3)
# A finite phonon energy must not move the threshold when Te = Tp.
assert abs(golden_dm_dt(1e-3, Tc, Tc, phonon_K) / 1e-3) < 1e-3
slope_finite = golden_dm_dt(1e-3, 1300, 1300, phonon_K) / 1e-3
phonon_change = 100 * (slope_finite / growth(1300, 1300) - 1)


# ---- Constant-temperature solutions ----
def run_constant(m0, T, time, b=0.0):
    s = solve_ivp(lambda t, y: [dm_dt(y[0], T, T, b)], (0, time), [m0],
                  rtol=1e-9, atol=1e-15)
    return s.y[0, -1]


T_test = 0.8 * Tc
assert abs(run_constant(1e-5, T_test, 20) - m_equilibrium(T_test)) < 1e-6
assert abs(run_constant(-1e-5, T_test, 20) + m_equilibrium(T_test)) < 1e-6
critical = 0.05 / math.sqrt(1 + 2 * R * 0.05**2 * 20 / 3)
assert math.isclose(run_constant(0.05, Tc, 20), critical, rel_tol=2e-3)
field_growth = 1e-6 / 0.2 * math.expm1(growth(T_test, T_test))
assert math.isclose(run_constant(0, T_test, 1, 1e-6), field_growth,
                    rel_tol=1e-3)


# ---- Master equation for N spins, started at exactly m = 0 ----
def master(N, theta, time, b=0.0):
    m = np.linspace(-1, 1, N + 1)
    m[N // 2] = 0.0
    z = 2 * (m + b) / theta

    def bose(y):
        safe = np.where(np.abs(y) < 1e-12, 1.0, y)
        return np.where(np.abs(y) < 1e-12, 1.0, safe / -np.expm1(-safe))
    base = R * theta**2 / 2
    up = N * (1 - m) / 2 * base * bose(z)
    down = N * (1 + m) / 2 * base * bose(-z)
    gen = diags([up[:-1], -(up + down), down[1:]], [-1, 0, 1], format="csr")
    p = np.zeros(N + 1)
    p[N // 2] = 1.0
    return m, expm_multiply(gen * time, p)


lam_test, t_test = growth(T_test, T_test), 0.15
errors = []
for N in (600, 2400):
    m, p = master(N, 0.8, t_test)
    predicted = 0.8 / (N * 0.2) * math.expm1(2 * lam_test * t_test)
    errors.append(abs(p @ m**2 / predicted - 1))
assert errors[1] < 0.02 and errors[0] / errors[1] > 2.5  # error falls as 1/N
m, p = master(2400, 0.8, t_test, 0.01)
right_sign = p[m > 1e-9].sum() + 0.5 * p[1200]
ratio = 0.01 / 0.2 * math.expm1(lam_test * t_test) / math.sqrt(predicted)
assert abs(right_sign - norm.cdf(ratio)) < 0.01
m, p = master(400, 0.8, 6.0)
master_mean, master_abs = p @ m, p @ np.abs(m)
assert abs(master_mean) < 1e-6
assert abs(master_abs / m_equilibrium(T_test) - 1) < 0.03


# ---- Laser-heated cobalt film, with the heat taken up by the spins ----
def film(t, y, b=0.0, spin_heat=1.0, loss=1.0):
    Te, Tp, m = y
    rate = dm_dt(m, Te, Tp, b)
    power = absorbed * math.exp(-t**2 / (2 * sigma**2)) \
        / (sigma * math.sqrt(2 * math.pi))
    flow = g_ep * 1e-12 * (Te - Tp)
    spin = spin_heat * atoms * kB * Tc * m * rate
    return [(power - flow + spin) / (gamma * Te),
            flow / Cp - loss * (Tp - T0) / tau_cool, rate]


m_start, t_start, t_end = m_equilibrium(T0), -0.3, 100.0


def run_film(stop, **options):
    return solve_ivp(lambda t, y: film(t, y, **options), (t_start, stop),
                     [T0, T0, m_start], rtol=1e-8, atol=[1e-6, 1e-6, 1e-16],
                     max_step=0.05, dense_output=True)


def energy(y):
    return gamma * y[0]**2 / 2 + Cp * y[1] - atoms * kB * Tc * y[2]**2 / 2


closed = run_film(5.0, loss=0.0)
gain = energy(closed.y[:, -1]) - energy(closed.y[:, 0])
assert math.isclose(gain, absorbed, rel_tol=1e-4)

main = run_film(t_end)
no_spin_heat = run_film(3.0, spin_heat=0.0)
spin_heat_shift = no_spin_heat.y[0, -1] - main.sol(3.0)[0]
last_hot = np.where(main.y[0] > Tc)[0][-1]
t_cross = brentq(lambda t: main.sol(t)[0] - Tc,
                 main.t[last_hot], main.t[last_hot + 1])
Te_c, Tp_c, remnant = main.sol(t_cross)
assert 0 < remnant < 1e-2

# Rigorous bounds on ln(m) at the crossing: zero is not reached.
times = np.linspace(t_start, t_cross, 20001)
Te_path, Tp_path, _ = main.sol(times)
upper = math.log(m_start) + trapezoid(growth(Te_path, Tp_path), times)
lower = math.log(m_start) + trapezoid(
    R * Tp_path / Tc * (1 - 1 / np.tanh(Tc / Te_path)), times)
assert lower < math.log(remnant) < upper


# ---- Restart at the downward crossing of Tc ----
target = 0.1


def restart(seed, B=0.0):
    b = field_b(B)

    def reached(t, y):
        return y[2] - target
    s = solve_ivp(lambda t, y: film(t, y, b), (t_cross, t_end),
                  [Te_c, Tp_c, seed], events=reached, rtol=1e-8,
                  atol=[1e-6, 1e-6, 1e-16], max_step=0.1)
    delay = s.t_events[0][0] - t_cross if len(s.t_events[0]) else None
    return delay, s.y[:, -1]


zero_delay, zero_final = restart(0.0)
assert zero_delay is None and zero_final[2] == 0.0
cool_rate = -film(t_cross, [Te_c, Tp_c, 0.0])[0]
ramp = R * cool_rate / Tc


def ramp_delay(seed):
    return math.sqrt(2 * math.log(target / seed) / ramp)


seed_rows, field_rows = [], []
for seed in (1e-3, 1e-6, 1e-9):
    delay = restart(seed)[0]
    assert abs(ramp_delay(seed) / delay - 1) < 0.12
    seed_rows.append((seed, delay, ramp_delay(seed)))
for B in (0.1, 5e-5):
    delay = restart(0.0, B)[0]
    effective = field_b(B) * R * math.sqrt(math.pi / (2 * ramp))
    assert abs(ramp_delay(effective) / delay - 1) < 0.12
    field_rows.append((B, field_b(B), effective, delay,
                       ramp_delay(effective)))
remnant_delay = restart(remnant)[0]

# ---- Thermal noise of one uniform region, linear in m, same heat cycle ----
# The spin heat released by the fluctuation itself is left out.
N_region = atoms * thick_nm * width_nm**2 * 1e-27
first_small = np.where(main.y[2] < 0.05)[0][0]
t_small = main.t[first_small]


def noise(t, y):
    Te, Tp, _ = main.sol(t)
    lam = growth(Te, Tp)
    return [2 * lam * y[0] + 2 * R * Tp * Te / (N_region * Tc**2),
            lam * y[1] + R * Tp / Tc * field_b(0.1)]


def noise_large(t, y):
    return y[0] - target**2


noise_large.terminal = True
fluct = solve_ivp(noise, (t_small, t_cross + 20), [0.0, 0.0],
                  events=noise_large, rtol=1e-7, atol=1e-14,
                  max_step=0.05, dense_output=True)
assert len(fluct.t_events[0]) == 1
noise_delay = fluct.t_events[0][0] - t_cross
assert main.sol(fluct.t_events[0][0])[2] < target
rms_cross = math.sqrt(fluct.sol(t_cross)[0])
bias_ratio = fluct.y[1, -1] / math.sqrt(fluct.y[0, -1])

# ---- Output ----
print(f"Tc = {Tc:.0f} K, R = {R:.0f} 1/ps, start T = {T0:.0f} K")
print(f"electron heat coefficient = {gamma:.0f} J/(m^3 K^2)")
print(f"phonon heat capacity = {Cp:.2e} J/(m^3 K)")
print(f"electron-phonon coupling = {g_ep:.1e} W/(m^3 K)")
print(f"atom density = {atoms:.1e} 1/m^3, moment = {moment} muB")
print(f"film thickness = {thick_nm:.0f} nm, region width = {width_nm:.0f} nm")
print(f"absorbed fluence = {fluence:.1f} mJ/cm^2, pulse = {fwhm} ps FWHM")
print(f"absorbed energy density = {absorbed:.2e} J/m^3")
print(f"phonon cooling time = {tau_cool:.0f} ps")
for T in (1200, 1300, 1600):
    print(f"growth rate at Te=Tp={T} K = {growth(T, T):.3f} 1/ps")
print(f"equilibrium m at 1200 K = {m_equilibrium(1200):.3f}")
print(f"initial equilibrium m = {m_start:.5f}")
print(f"peak Te = {main.y[0].max():.0f} K, peak Tp = {main.y[1].max():.0f} K")
print(f"Te falls through Tc at t = {t_cross:.2f} ps after pulse centre")
print(f"Tp at that crossing = {Tp_c:.1f} K")
print(f"remnant m at crossing = {remnant:.2e}")
print(f"ln m there = {math.log(remnant):.2f}")
print(f"bounds on ln m: lower {lower:.2f}, upper {upper:.2f}")
print(f"remnant reaches m=0.1 after crossing by {remnant_delay:.2f} ps")
print(f"remnant run at {t_end:.0f} ps: m = {main.y[2, -1]:.4f}")
print(f"exact-zero run at {t_end:.0f} ps: m = {zero_final[2]:.1f}")
print(f"its final Te = {zero_final[0]:.0f} K")
print(f"equilibrium m at that Te = {m_equilibrium(zero_final[0]):.4f}")
print(f"cooling rate at crossing = {cool_rate:.2f} K/ps")
print(f"ramp of growth rate = {ramp:.4f} 1/ps^2")
for seed, delay, estimate in seed_rows:
    print(f"seed {seed:.0e}: delay {delay:.2f} ps, formula {estimate:.2f} ps")
for B, b, effective, delay, estimate in field_rows:
    print(f"field {B:g} T: b = {b:.2e}, effective seed = {effective:.2e}")
    print(f"  delay {delay:.2f} ps, formula {estimate:.2f} ps")
print(f"spins in region = {N_region:.2e}")
print(f"noise rms m at crossing = {rms_cross:.4f}")
print(f"noise rms / remnant at crossing = {rms_cross / remnant:.2e}")
print(f"linear noise rms reaches 0.1 after crossing by {noise_delay:.2f} ps")
for B in (0.1, 1.0):
    r = bias_ratio * B / 0.1
    print(f"field {B} T always on, linear: mean/spread = {r:.3f}, "
          f"right sign {100 * norm.cdf(r):.2f} %")
print(f"master eq., N=400, Te=0.8 Tc, 6 ps: |mean m| = {abs(master_mean):.1e}")
print(f"  mean |m| = {master_abs:.4f}, m_eq = {m_equilibrium(T_test):.4f}")
print(f"variance formula error: N=600 {100 * errors[0]:.2f} %, "
      f"N=2400 {100 * errors[1]:.2f} %")
print(f"omitting spin heat raises Te at 3 ps by {spin_heat_shift:.0f} K")
print(f"phonon energy = {1000 * kB * phonon_K / const.e:.1f} meV")
print(f"  its change of growth rate at 1300 K = {phonon_change:.2f} %")
print(f"rough melting point = {T_melt:.0f} K, "
      f"margin = {T_melt - main.y[1].max():.0f} K")
print("success")
```

It prints:

```
Tc = 1390 K, R = 25 1/ps, start T = 300 K
electron heat coefficient = 670 J/(m^3 K^2)
phonon heat capacity = 3.80e+06 J/(m^3 K)
electron-phonon coupling = 4.0e+18 W/(m^3 K)
atom density = 9.0e+28 1/m^3, moment = 1.7 muB
film thickness = 10 nm, region width = 20 nm
absorbed fluence = 6.0 mJ/cm^2, pulse = 0.1 ps FWHM
absorbed energy density = 6.00e+09 J/m^3
phonon cooling time = 50 ps
growth rate at Te=Tp=1200 K = 2.950 1/ps
growth rate at Te=Tp=1300 K = 1.514 1/ps
growth rate at Te=Tp=1600 K = -4.348 1/ps
equilibrium m at 1200 K = 0.605
initial equilibrium m = 0.99981
peak Te = 3367 K, peak Tp = 1446 K
Te falls through Tc at t = 4.83 ps after pulse centre
Tp at that crossing = 1385.9 K
remnant m at crossing = 2.87e-06
ln m there = -12.76
bounds on ln m: lower -47.58, upper -11.69
remnant reaches m=0.1 after crossing by 8.64 ps
remnant run at 100 ps: m = 0.9827
exact-zero run at 100 ps: m = 0.0
its final Te = 507 K
equilibrium m at that Te = 0.9913
cooling rate at crossing = 17.53 K/ps
ramp of growth rate = 0.3153 1/ps^2
seed 1e-03: delay 5.65 ps, formula 5.40 ps
seed 1e-06: delay 9.09 ps, formula 8.55 ps
seed 1e-09: delay 11.67 ps, formula 10.81 ps
field 0.1 T: b = 8.22e-05, effective seed = 4.58e-03
  delay 4.62 ps, formula 4.42 ps
field 5e-05 T: b = 4.11e-08, effective seed = 2.29e-06
  delay 8.73 ps, formula 8.23 ps
spins in region = 3.60e+05
noise rms m at crossing = 0.0149
noise rms / remnant at crossing = 5.18e+03
linear noise rms reaches 0.1 after crossing by 3.22 ps
field 0.1 T always on, linear: mean/spread = 0.418, right sign 66.19 %
field 1.0 T always on, linear: mean/spread = 4.175, right sign 100.00 %
master eq., N=400, Te=0.8 Tc, 6 ps: |mean m| = 3.8e-14
  mean |m| = 0.7034, m_eq = 0.7104
variance formula error: N=600 3.77 %, N=2400 0.99 %
omitting spin heat raises Te at 3 ps by 173 K
phonon energy = 25.9 meV
  its change of growth rate at 1300 K = -0.44 %
rough melting point = 1770 K, margin = 324 K
success
```
